# Converting backscattering energy to depth near a surface: verification in Python

```python
"""Backscattering energy-to-depth conversion near a surface.

Result under test: K*E0 - E1 = F*x + O(x^2), with
    F = K*S(E0)/cos(theta_in) + S(K*E0)/cos(theta_out).
E0: beam energy (keV); E1: detected energy (keV); x: depth along normal (nm);
S: stopping power (keV/nm); K: elastic kinematic factor of the struck atom;
theta_in, theta_out: path angles measured from the surface normal.
The reference energies come from numerical integration of the energy loss
and from a centre-of-mass collision, not from the formula for F or K.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

PROBE, IMPURITY, HOST = 4.0, 75.0, 28.0      # masses, u
BEAM = 2000.0                                # keV
S_MAX, E_MAX = 0.3, 500.0                    # keV/nm, keV
DENSITY = 50.0                               # atoms/nm^3
DETECTOR = 15.0                              # keV
SCATTER = 170.0                              # degrees
GEOMETRIES = {"normal": (0.0, 10.0, 0.0), "tilted": (60.0, 70.0, 180.0)}


def stopping(energy):
    u = energy / E_MAX
    return 2 * S_MAX * np.sqrt(u) / (1 + u)


def stopping_slope(energy, h=0.5):
    return (stopping(energy + h) - stopping(energy - h)) / (2 * h)


def kinematic_factor(target, angle_deg):
    t = np.radians(angle_deg)
    root = np.sqrt(target**2 - (PROBE * np.sin(t))**2)
    return ((PROBE * np.cos(t) + root) / (PROBE + target))**2


def collision_ratio(target, angle_deg):
    """Energy ratio from rotating the probe velocity in the centre-of-mass frame."""
    v_cm = PROBE / (PROBE + target)
    v_rel = target / (PROBE + target)

    def lab_velocity(chi):
        return v_cm + v_rel * np.cos(chi), v_rel * np.sin(chi)

    def mismatch(chi):
        vx, vy = lab_velocity(chi)
        return np.arctan2(vy, vx) - np.radians(angle_deg)

    chi = brentq(mismatch, 0.0, np.pi, xtol=1e-14)
    vx, vy = lab_velocity(chi)
    return vx**2 + vy**2


def path_factors(name):
    t_in, t_out, _ = np.radians(GEOMETRIES[name])
    return 1 / np.cos(t_in), 1 / np.cos(t_out)


def integrate_loss(depth, beam, ratio, a, b, stop=stopping,
                   rel_density=lambda z: 1.0):
    """Energies just before collision, just after it, and at the detector."""
    opts = dict(method="DOP853", rtol=1e-12, atol=1e-10)
    way_in = solve_ivp(lambda z, e: -a * rel_density(z) * stop(e),
                       (0.0, depth), [beam], **opts)
    assert way_in.success
    before = way_in.y[0, -1]
    after = ratio * before
    way_out = solve_ivp(lambda z, e: b * rel_density(z) * stop(e),
                        (depth, 0.0), [after], **opts)
    assert way_out.success
    return before, after, way_out.y[0, -1]


def loss_factor(beam, k, a, b, stop=stopping):
    return k * a * stop(beam) + b * stop(k * beam)


def curvature(beam, k, a, b):
    s0, s1 = stopping(beam), stopping(k * beam)
    d0, d1 = stopping_slope(beam), stopping_slope(k * beam)
    return 0.5*k*a*a*s0*d0 + k*a*b*s0*d1 + 0.5*b*b*s1*d1


# Kinematic factor against the collision solved in the centre-of-mass frame
for target in (HOST, IMPURITY):
    for angle in (95.0, 120.0, 150.0, SCATTER):
        assert abs(kinematic_factor(target, angle)
                   - collision_ratio(target, angle)) < 1e-10

# Scattering angle from direction vectors and from the angle relation
for t_in, t_out, azimuth in GEOMETRIES.values():
    p, q, f = np.radians([t_in, t_out, azimuth])
    inward = np.array([np.sin(p), 0.0, np.cos(p)])
    outward = np.array([np.sin(q)*np.cos(f), np.sin(q)*np.sin(f), -np.cos(q)])
    relation = -np.cos(p)*np.cos(q) + np.sin(p)*np.sin(q)*np.cos(f)
    assert abs(inward @ outward - relation) < 1e-12
    assert abs(np.degrees(np.arccos(inward @ outward)) - SCATTER) < 1e-8

k_imp = kinematic_factor(IMPURITY, SCATTER)
k_host = kinematic_factor(HOST, SCATTER)
r_imp = collision_ratio(IMPURITY, SCATTER)
r_host = collision_ratio(HOST, SCATTER)

# Initial slope, second-order coefficient and exactness for constant stopping
for name in GEOMETRIES:
    a, b = path_factors(name)
    for beam in (300.0, BEAM):
        for k, ratio in ((k_imp, r_imp), (k_host, r_host)):
            factor = loss_factor(beam, k, a, b)

            def shift(x):
                return ratio*beam - integrate_loss(x, beam, ratio, a, b)[2]

            slope = 2 * shift(0.5) / 0.5 - shift(1.0) / 1.0
            assert abs(slope / factor - 1) < 1e-4
            if beam == BEAM:
                c5 = (factor * 5 - shift(5.0)) / 25
                c10 = (factor * 10 - shift(10.0)) / 100
                assert abs((2*c5 - c10) / curvature(beam, k, a, b) - 1) < 2e-3

    def flat(energy):
        return 0.25 + 0.0 * energy

    e1 = integrate_loss(400.0, BEAM, r_imp, a, b, stop=flat)[2]
    x_flat = (k_imp*BEAM - e1) / loss_factor(BEAM, k_imp, a, b, stop=flat)
    assert abs(x_flat - 400.0) < 1e-6


def recover(depth, beam, name):
    """Linear depth, corrected depth, error bound and the three energies."""
    a, b = path_factors(name)
    energies = integrate_loss(depth, beam, r_imp, a, b)
    factor = loss_factor(beam, k_imp, a, b)
    linear = (k_imp * beam - energies[2]) / factor
    corrected = linear + curvature(beam, k_imp, a, b) * linear**2 / factor
    s_in = stopping(np.linspace(energies[0], beam, 2001))
    s_out = stopping(np.linspace(energies[2], k_imp * beam, 2001))
    bound = max(np.max(abs(s_in / stopping(beam) - 1)),
                np.max(abs(s_out / stopping(k_imp * beam) - 1)))
    assert abs(linear / depth - 1) <= bound
    return linear, corrected, bound, energies


print(f"Masses probe, impurity, host: {PROBE:.0f}, {IMPURITY:.0f}, {HOST:.0f} u")
print(f"Beam energy: {BEAM:.0f} keV; scattering angle: {SCATTER:.0f} deg")
print(f"Stopping maximum: {S_MAX:.3f} keV/nm at {E_MAX:.0f} keV")
print(f"Kinematic factor, impurity: {k_imp:.5f}")
print(f"Kinematic factor, host: {k_host:.5f}")
print(f"Surface energy, impurity: {k_imp*BEAM:.2f} keV")
print(f"Surface energy, host edge: {k_host*BEAM:.2f} keV")
print(f"S at beam energy: {stopping(BEAM):.5f} keV/nm")
print(f"S at impurity surface energy: {stopping(k_imp*BEAM):.5f} keV/nm")
print(f"S at host surface energy: {stopping(k_host*BEAM):.5f} keV/nm")
print(f"dS/dE at beam energy: {stopping_slope(BEAM):.4e} 1/nm")
print(f"dS/dE at impurity surface energy: {stopping_slope(k_imp*BEAM):.4e} 1/nm")

resolutions = {}
for name, (t_in, t_out, _) in GEOMETRIES.items():
    a, b = path_factors(name)
    factor = loss_factor(BEAM, k_imp, a, b)
    dx = DETECTOR / factor
    resolutions[name] = dx
    near = integrate_loss(dx, BEAM, r_imp, a, b)[2]
    assert abs((r_imp * BEAM - near) / DETECTOR - 1) < 0.01
    print(f"{name}: angles in, out: {t_in:.0f}, {t_out:.0f} deg")
    print(f"{name}: path factors in, out: {a:.5f}, {b:.5f}")
    print(f"{name}: inward term of [S]: {k_imp*a*stopping(BEAM):.5f} keV/nm")
    print(f"{name}: outward term of [S]: {b*stopping(k_imp*BEAM):.5f} keV/nm")
    print(f"{name}: [S] impurity: {factor:.5f} keV/nm")
    print(f"{name}: [S] host: {loss_factor(BEAM, k_host, a, b):.5f} keV/nm")
    print(f"{name}: C impurity: {curvature(BEAM, k_imp, a, b):.4e} keV/nm^2")
    print(f"{name}: depth resolution for {DETECTOR:.0f} keV: {dx:.2f} nm")
    for depth in (50.0, 100.0, 200.0, 400.0):
        lin, cor, bound, _ = recover(depth, BEAM, name)
        assert lin > depth
        assert abs(cor - depth) < abs(lin - depth) / 5
        print(f"{name}: true {depth:.0f}, linear {lin:.3f}, "
              f"corrected {cor:.3f} nm; bound {100*bound:.2f} %")
assert resolutions["tilted"] < resolutions["normal"]

# Energies of the main example and the effect of omitting K on the way in
a, b = path_factors("normal")
factor = loss_factor(BEAM, k_imp, a, b)
lin, cor, bound, (before, after, detected) = recover(100.0, BEAM, "normal")
assert detected > k_host * BEAM
delta = k_imp * BEAM - detected
wrong = delta / (a * stopping(BEAM) + b * stopping(k_imp * BEAM))
assert abs(wrong - 100.0) > 10 * abs(lin - 100.0)
print(f"100 nm normal: energy before collision: {before:.3f} keV")
print(f"100 nm normal: energy after collision: {after:.3f} keV")
print(f"100 nm normal: detected energy: {detected:.3f} keV")
print(f"100 nm normal: energy shift: {delta:.3f} keV")
print(f"100 nm normal: depth if K omitted inward: {wrong:.2f} nm")

# Below the stopping maximum the error has the other sign
low_beam = 300.0
low, low_cor, _, _ = recover(50.0, low_beam, "normal")
assert stopping_slope(low_beam) > 0 and low < 50.0
print(f"Beam {low_beam:.0f} keV, true 50 nm: linear {low:.3f} nm")


# A layer of reduced density: only the areal density fixes the energy
def layer(z):
    return 1 - 0.1 * np.exp(-(z / 80.0)**2)


equivalent = quad(layer, 0.0, 100.0)[0]
e_layer = integrate_loss(100.0, BEAM, r_imp, a, b, rel_density=layer)[2]
e_uniform = integrate_loss(equivalent, BEAM, r_imp, a, b)[2]
assert abs(e_layer - e_uniform) < 1e-6
x_layer = (k_imp * BEAM - e_layer) / factor
assert x_layer < 100.0
areal = DENSITY * equivalent * 1e14          # atoms/cm^2
print(f"Nominal atomic density: {DENSITY:.0f} atoms/nm^3")
print(f"Layer density at surface, relative: {layer(0.0):.2f}")
print(f"Layer, true 100 nm: nominal-density depth {equivalent:.3f} nm")
print(f"Layer, true 100 nm: linear depth {x_layer:.3f} nm")
print(f"Layer, areal density above impurity: {areal:.4e} atoms/cm^2")

print("finished without a failed check")
```

Running it gives:

```
Masses probe, impurity, host: 4, 75, 28 u
Beam energy: 2000 keV; scattering angle: 170 deg
Stopping maximum: 0.300 keV/nm at 500 keV
Kinematic factor, impurity: 0.80903
Kinematic factor, host: 0.56495
Surface energy, impurity: 1618.07 keV
Surface energy, host edge: 1129.89 keV
S at beam energy: 0.24000 keV/nm
S at impurity surface energy: 0.25480 keV/nm
S at host surface energy: 0.27669 keV/nm
dS/dE at beam energy: -3.6000e-05 1/nm
dS/dE at impurity surface energy: -4.1562e-05 1/nm
normal: angles in, out: 0, 10 deg
normal: path factors in, out: 1.00000, 1.01543
normal: inward term of [S]: 0.19417 keV/nm
normal: outward term of [S]: 0.25873 keV/nm
normal: [S] impurity: 0.45290 keV/nm
normal: [S] host: 0.41655 keV/nm
normal: C impurity: -1.7149e-05 keV/nm^2
normal: depth resolution for 15 keV: 33.12 nm
normal: true 50, linear 50.095, corrected 50.000 nm; bound 0.37 %
normal: true 100, linear 100.382, corrected 100.000 nm; bound 0.75 %
normal: true 200, linear 201.539, corrected 200.001 nm; bound 1.51 %
normal: true 400, linear 406.257, corrected 400.008 nm; bound 3.10 %
tilted: angles in, out: 60, 70 deg
tilted: path factors in, out: 2.00000, 2.92380
tilted: inward term of [S]: 0.38834 keV/nm
tilted: outward term of [S]: 0.74498 keV/nm
tilted: [S] impurity: 1.13331 keV/nm
tilted: [S] host: 1.08017 keV/nm
tilted: C impurity: -1.0643e-04 keV/nm^2
tilted: depth resolution for 15 keV: 13.24 nm
tilted: true 50, linear 50.237, corrected 50.000 nm; bound 0.94 %
tilted: true 100, linear 100.958, corrected 100.001 nm; bound 1.90 %
tilted: true 200, linear 203.910, corrected 200.005 nm; bound 3.92 %
tilted: true 400, linear 416.255, corrected 399.983 nm; bound 8.29 %
100 nm normal: energy before collision: 1975.957 keV
100 nm normal: energy after collision: 1598.614 keV
100 nm normal: detected energy: 1572.604 keV
100 nm normal: energy shift: 45.462 keV
100 nm normal: depth if K omitted inward: 91.16 nm
Beam 300 keV, true 50 nm: linear 49.528 nm
Nominal atomic density: 50 atoms/nm^3
Layer density at surface, relative: 0.90
Layer, true 100 nm: nominal-density depth 93.457 nm
Layer, true 100 nm: linear depth 93.790 nm
Layer, areal density above impurity: 4.6728e+17 atoms/cm^2
finished without a failed check
```
